# Small Fermi surfaces: linear resistivity far below the Debye temperature

## A circle too small for the Debye phonons

Consider a doped graphene sheet at 200 K. Its carriers fill a disc in momentum space of radius $k_F$. A carrier scattered from one point of the rim to another changes its wave vector by at most the diameter $2k_F$, so a phonon that does the scattering has $q\le 2k_F$. For a sound speed $v_s$ the largest phonon energy that matters is $2\hbar v_sk_F$.

Take a density $n=10^{13}\ \mathrm{cm^{-2}}$ and $v_s=2\times10^4$ m/s. With two spins and two valleys, $n=4\,\pi k_F^2/(2\pi)^2=k_F^2/\pi$, so

$$k_F=\sqrt{\pi n}=5.6\times10^{8}\ \mathrm{m^{-1}},\qquad T_{BG}\equiv\frac{2\hbar v_sk_F}{k_B}=171\ \mathrm{K}.$$

With a Debye wave number $q_D=1.5\times10^{10}\ \mathrm{m^{-1}}$, the Debye temperature is $\Theta_D=\hbar v_sq_D/k_B\approx2290$ K. At 200 K most phonon modes of the sheet are frozen out, but those modes have $q>2k_F$ and cannot scatter a carrier within the disc. The usable modes have $\hbar\omega<k_BT$. For a mode of occupation $N$, absorption carries $N$ and emission $N+1$, and their mean $N+\tfrac12$ is then close to $k_BT/\hbar\omega$, proportional to $T$. The resistivity should therefore be nearly linear at less than a tenth of $\Theta_D$.

This contradicts the rule that linear resistivity sets in at a fixed fraction of the Debye temperature. The full calculation shows how strongly.

## The resistivity of the sheet

**Model.** Electrons have energy $\varepsilon=\hbar v_Fk$ and couple to one longitudinal branch $\omega=v_sq$ through an unscreened deformation energy $D\,\nabla\cdot\mathbf u$. Phonons stay in equilibrium, $k_BT\ll E_F$ and $v_s\ll v_F$. Scattering by impurities, by optical phonons and between valleys is left out.

For mass per area $M$ and sheet area $A$, the displacement amplitude of one mode is $\sqrt{\hbar/(2MA\omega)}$, and the divergence supplies a factor $q$. The two-component Dirac states at angles differing by $\theta$ have squared overlap $|(1+e^{i\theta})/2|^2=\cos^2(\theta/2)$. Hence

$$|\mathcal M|^2=\frac{D^2q^2\hbar}{2MA\,v_sq}\cos^2\frac\theta2=\frac{D^2\hbar q}{2MAv_s}\cos^2\frac\theta2 .$$

Absorption carries the occupation $N=1/(e^y-1)$ and emission $N+1$, with $y=\hbar\omega/k_BT$.

**Kinematics.** For any two wave vectors, $q^2=(k'-k)^2+4kk'\sin^2(\theta/2)$. Energy conservation gives $|k'-k|=(v_s/v_F)q$, which is $0.02\,q$ for $v_F=10^6$ m/s. To leading order $q=2k_F|\sin(\theta/2)|$. With the full kinematics the largest absorbed $q$ is $1.02\times2k_F$.

**Boltzmann equation.** The electron charge is $-e$ and the field $E$ points along $x$. Write $f=f_0+(-f_0')\Phi$, where $-f_0'=-\partial f_0/\partial\varepsilon=f_0(1-f_0)/k_BT$. Let $W_{kk'}$ be the rate from $k$ to $k'$. Detailed balance makes $P_{kk'}=f_0(k)[1-f_0(k')]W_{kk'}$ symmetric. The net flow from $k$ to $k'$ is

$$(1-f)(1-f')\left[\frac{f}{1-f}W_{kk'}-\frac{f'}{1-f'}W_{k'k}\right],$$

where in this expression $f'$ means $f(k')$. To first order $f/(1-f)=[f_0/(1-f_0)](1+\Phi/k_BT)$. The equilibrium terms cancel and the flow becomes $P_{kk'}(\Phi_k-\Phi_{k'})/k_BT$. The driving term is $(-eE/\hbar)\,\partial f_0/\partial k_x=eEv_x(-f_0')$, and it equals minus the total outflow. Setting $\Phi=-eE\varphi$ removes the sign:

$$v_x(-f_0')=\frac1{k_BT}\sum_{k'}P_{kk'}(\varphi_k-\varphi_{k'}).$$

The current density is $-(e/A)\sum v_x(-f_0')\Phi$, so $\sigma=(e^2/A)\,X[\varphi]$ with $X[a]=\sum_kv_xa_k(-f_0')$.

**An upper bound.** Define

$$\langle a,b\rangle=\frac1{2k_BT}\sum_{kk'}P_{kk'}(a_k-a_{k'})(b_k-b_{k'}).$$

Multiplying the Boltzmann equation by $a_k$, summing, and using the symmetry of $P$ gives $\langle a,\varphi\rangle=X[a]$. In particular $\sigma=(e^2/A)\langle\varphi,\varphi\rangle$. The Cauchy–Schwarz inequality $X[a]^2\le\langle a,a\rangle\langle\varphi,\varphi\rangle$ then yields

$$\rho\le\frac{A\,\langle a,a\rangle}{e^2X[a]^2}$$

for any trial function with $X[a]\neq0$. I take $a=k_x$, a drifting distribution. Near the rim it is the same as a rigidly displaced disc. The right-hand side is the approximation used below.

**Denominator.** Since $v_x(-f_0')=-\hbar^{-1}\partial f_0/\partial k_x$, integration by parts gives $X[k_x]/A=n/\hbar$.

**Numerator.** Averaged over the orientation of the pair, $(k_x-k_x')^2=q^2/2$. Each emission event is the reverse of an absorption event, so the sum over pairs is twice the absorption part. Therefore

$$\rho=\frac{\hbar^2}{2e^2n^2k_BT}\;S,\qquad S=\frac1A\sum_{kk'}P^{\rm abs}_{kk'}\,q^2 .$$

The initial sum, with four flavours, is $\frac1A\sum_k\to\frac{2k_F}{\pi\hbar v_F}\int d\varepsilon$. The final sum keeps the flavour: $\sum_{k'}\to\frac{Ak_F}{4\pi^2\hbar v_F}\int d\varepsilon'\int_{-\pi}^{\pi}d\theta$. The golden-rule delta function sets $\varepsilon'=\varepsilon+\hbar\omega$. For the remaining energy integral, the identity

$$f_0(\varepsilon)[1-f_0(\varepsilon+\hbar\omega)]=\frac{f_0(\varepsilon)-f_0(\varepsilon+\hbar\omega)}{1-e^{-y}}$$

gives $\hbar\omega/(1-e^{-y})=\hbar\omega(N+1)$, because the area between two Fermi steps is their separation. Collecting factors,

$$S=\frac{2k_F}{\pi\hbar v_F}\,\frac{k_F}{4\pi^2\hbar v_F}\,\frac{2\pi}{\hbar}\,\frac{D^2\hbar}{2Mv_s}\int_{-\pi}^{\pi}d\theta\;q^3\cos^2\frac\theta2\;\hbar\omega N(N+1),$$

whose prefactor is $D^2k_F^2/(2\pi^2\hbar^2v_F^2Mv_s)$.

Now put $x=|\sin(\theta/2)|$ and $z=T_{BG}/T$. Then $q=2k_Fx$, $\hbar\omega=k_BTzx$, $\cos^2(\theta/2)=1-x^2$, and $\int_{-\pi}^{\pi}d\theta=4\int_0^1dx/\sqrt{1-x^2}$. The numerical factor is $8\times4=32$, so

$$S=\frac{16D^2k_F^5k_BT}{\pi^2\hbar^2v_F^2Mv_s}J(z),\qquad J(z)=z\int_0^1dx\,\frac{x^4\sqrt{1-x^2}\;e^{zx}}{(e^{zx}-1)^2}.$$

Inserting $n^2=k_F^4/\pi^2$ gives

$$\boxed{\rho(T)=\frac{8D^2k_F}{e^2Mv_sv_F^2}\,J\!\left(\frac{T_{BG}}T\right)}$$

The Debye temperature does not appear, because $2k_F<q_D$.

**High temperature.** For small $y$, $N(N+1)=y^{-2}(1-y^2/12+\dots)$. With $x=\sin\alpha$, $\int_0^1x^2\sqrt{1-x^2}\,dx=\pi/16$ and $\int_0^1x^4\sqrt{1-x^2}\,dx=\pi/32$. Thus

$$J\simeq\frac{\pi}{16z}\left(1-\frac{z^2}{24}\right),\qquad \rho\to\rho_{\rm lin}=\frac{\pi D^2k_BT}{4e^2\hbar Mv_s^2v_F^2}.$$

The factor $k_F$ in front cancels the one in $T_{BG}$, so the slope does not depend on density.

**Low temperature.** Put $u=zx$. The integrand is confined to $u$ of order a few, so $x\ll1$, the square root tends to 1, and the upper limit tends to infinity:

$$J\simeq z^{-4}\int_0^\infty\frac{u^4e^u}{(e^u-1)^2}du=4z^{-4}\int_0^\infty\frac{u^3}{e^u-1}du=\frac{4\pi^4}{15}z^{-4}.$$

The middle step is integration by parts. Hence $\rho\propto T^4$. The two asymptotes meet where $(4\pi^4/15)t^4=\pi t/16$ with $t=T/T_{BG}$, that is at $t=(15/64\pi^3)^{1/3}\approx0.20$.

## Numbers

Choose $D=20$ eV and $M=8\times10^{-7}\ \mathrm{kg/m^2}$, round model parameters. The linear slope is then $0.129\ \Omega/\mathrm K$, and $E_F=0.37$ eV keeps the gas degenerate over the range shown.

| $T$ (K) | $\rho$ ($\Omega$) | $\rho/\rho_{\rm lin}$ | local power of $T$ |
|---|---|---|---|
| 5 | 0.0021 | 0.003 | 3.98 |
| 10 | 0.032 | 0.025 | 3.89 |
| 20 | 0.41 | 0.16 | 3.3 |
| 50 | 4.2 | 0.65 | 1.8 |
| 100 | 11.4 | 0.89 | 1.2 |
| 200 | 24.9 | 0.97 | 1.06 |
| 300 | 38.0 | 0.99 | 1.03 |

At 200 K the linear law gives $0.1285\times200=25.7\ \Omega$, and the formula gives $24.9\ \Omega$, or 97% of it. The asymptotes meet at 34 K, and 90% of the linear law is reached at 106 K. Had the same fraction been tied to $\Theta_D$, it would have been reached near 1420 K.

Varying the density tells the two scales apart. From $10^{12}$ to $10^{14}\ \mathrm{cm^{-2}}$, $T_{BG}$ grows from 54 to 542 K, as $\sqrt n$, while $\Theta_D$ stays fixed. The 90% point moves with $T_{BG}$, from 34 to 336 K.

These values come from the displaced disc, which bounds the resistivity from above. A numerical solution of the Boltzmann equation in which the displacement may depend on energy measures the excess. Relative to that solution, the disc is high by 0.1% at $T_{BG}$, 9% at $T_{BG}/4$, 14% at $T_{BG}/8$ and 6% at $T_{BG}/16$. The entries near 20 K are therefore too high by more than a tenth, and the local powers and the 90% point are those of the disc, not of the full solution. The meeting point of the asymptotes is unaffected, because the excess dies away at both ends. The excess falls below 0.1% at $T_{BG}/160$, and the power found from the full solution between $T_{BG}/160$ and $T_{BG}/80$ is 3.99. The $T^4$ law is thus not produced by the trial function.

The numerical check also integrates the golden rule with the full Dirac kinematics. At 20, 50 and 100 K the result agrees with the boxed formula, evaluated with the same kind of trial function, to better than 1%.

## The correct general statement

Consider a circular ($d=2$) or spherical ($d=3$) Fermi surface and one branch $\omega=v_sq$, under the assumptions above. Let scattering be normal, meaning that the phonon supplies the whole change of wave vector. Let the squared coupling be proportional to $q$ at small $q$, and let it depart from that form only on the scale of the $q_m$ defined next. Define

$$q_m=\min(2k_F,q_D),\qquad T_m=\frac{\hbar v_sq_m}{k_B}.$$

Then, for the displaced Fermi surface:

1. $\rho/\rho_{\rm lin}$ rises with $T$ towards 1, and it exceeds $9/10$ for all $T\ge T_m$.
2. For $T\ll T_m$, $\rho\propto T^{d+2}$.

The crossover scale is therefore $T_m$. It equals $\Theta_D$ when $2k_F\ge q_D$, and $T_{BG}$ when $2k_F<q_D$.

**Proof.** The steps that led to $S$ hold in either dimension. The resistivity is an angular integral of the squared coupling $g(q)$, overlap included, times $q^2$ from the change of momentum, times $\hbar\omega N(N+1)/k_BT=yN(N+1)$. From $q=2k_F\sin(\theta/2)$, the angular measure is

$$d\theta=\frac{dq}{k_F\sqrt{1-(q/2k_F)^2}}\quad(d=2),\qquad \sin\theta\,d\theta=\frac{q\,dq}{k_F^2}\quad(d=3).$$

So, with a constant $C$ and a non-negative weight $w(q)$ that do not depend on temperature,

$$\rho=C\int_0^{q_m}dq\,w(q)\,yN(N+1),\qquad y=\frac{\hbar v_sq}{k_BT}.$$

At small $q$, $g\propto q$, and the factors $q\cdot q^2\cdot q^{d-2}$ give $w\propto q^{d+1}$.

For the first part, define

$$h(y)=y^2N(N+1)=\left[\frac{y/2}{\sinh(y/2)}\right]^2 .$$

Then $yN(N+1)=h(y)/y$ and

$$\rho=\frac{Ck_BT}{\hbar v_s}\int_0^{q_m}dq\,\frac{w(q)}q\,h(y).$$

Replacing $h$ by its limit $h(0)=1$ gives $\rho_{\rm lin}$. Hence $\rho/\rho_{\rm lin}$ is the average of $h$ with the positive weight $w/q$. The function $u/\sinh u$ falls with $u>0$, because its derivative has the sign of $\sinh u-u\cosh u$, which is negative since $\tanh u<u$. Raising $T$ lowers every $y$ and raises the average. For $T\ge T_m$ every $y$ is at most 1, so

$$\frac{\rho}{\rho_{\rm lin}}\ge h(1)=\frac1{4\sinh^2(1/2)}=\frac1{e+e^{-1}-2}>\frac9{10},$$

where $e$ is here the base of natural logarithms.

For the second part, substitute $q=k_BTy/\hbar v_s$. At low temperature the limit $T_m/T$ of the $y$ integral tends to infinity and $w$ takes its small-$q$ form. The weight supplies $T^{d+1}$ and $dq$ supplies one more power, so $\rho\propto T^{d+2}$. $\square$

## Where the ordinary metal fits

In three dimensions, put $Z$ carriers per primitive cell of volume $\Omega$ into one spin-degenerate sphere. Then $k_F^3=3\pi^2Z/\Omega$. One mode per cell in the acoustic branch gives $q_D^3=6\pi^2/\Omega$. Therefore

$$\left(\frac{2k_F}{q_D}\right)^3=\frac{8\cdot3\pi^2Z}{6\pi^2}=4Z .$$

The two cutoffs coincide at $Z=1/4$. A monovalent metal has $2k_F/q_D=1.59$, and the Debye temperature is the right scale. A pocket with $Z=0.002$ has $2k_F/q_D=0.20$, and its crossover lies lower by that factor. Direct angular integration, with a squared coupling proportional to $q$ at all $q$ and no overlap factor, illustrates this. The temperature at which the local power is 3, midway between 5 and 1, is $0.19\,\Theta_D$ for $Z=1$ and $0.038\,\Theta_D$ for $Z=0.002$. Both are $0.19\,T_m$. The two agree exactly because this coupling gives $w\propto q^4$ all the way to $q_m$, so that $\rho/\rho_{\rm lin}$ depends on $T/T_m$ alone; another coupling would change the numerical factor.

Umklapp processes also contribute once $2k_F$ exceeds half the shortest reciprocal-lattice vector, which in the cubic lattices is somewhat less than $q_D$. They are omitted here. Their phonons still have energies limited by the top of the branch, so the argument for linearity above about $\Theta_D$ survives. The low-temperature power $d+2$ was derived for normal scattering only.

## What the power depends on

The exponent 4 belongs to two dimensions with a squared coupling proportional to $q$, not to the Dirac cone. Dropping the overlap factor $1-x^2$ leaves the low-temperature power at 4, since the factor tends to 1 at small angles. It does change the linear regime: $\int_0^1x^2dx/\sqrt{1-x^2}=\pi/4$ replaces $\pi/16$, so the scattering integral is four times larger.

Screening does change the power if its factor vanishes as $q\to0$. If it multiplies the coupling amplitude by $q/(q+q_s)$, the squared coupling gains $q^2$ for $q\ll q_s$, and the resistivity becomes $T^6$ once $k_BT\ll\hbar v_s\min(q_s,2k_F)$. For a bare squared coupling proportional to $q$, a $T^4$ law that persists to the lowest temperatures thus requires that the screening factor not vanish as $q\to0$. Without screening this holds trivially. It also holds near a metallic gate, which cuts off the Coulomb interaction at small $q$ and so keeps the factor finite.

The scale $T_{BG}$ can also fail. If carriers scatter between separate pockets, the phonon must supply the distance between them, which can far exceed $2k_F$. Such phonons, like optical ones, add a contribution that freezes out at a temperature set by their own energy. That temperature is higher than the acoustic crossover when the energy is well above $k_BT_{BG}$. If phonons drift along with the carriers instead of staying in equilibrium, the occupation $N$ used here is wrong. And if the density is so low that $k_BT$ approaches $E_F$, there is no sharp rim whose diameter could limit $q$.

## Output of the numerical check

The numerical check gave:

```
Model graphene sheet, chosen parameters
v_F = 1.0e+06 m/s, v_s = 2.0e+04 m/s, D = 20 eV
M = 8.0e-07 kg/m^2, q_D = 1.50e+10 1/m
density = 1.0e+13 cm^-2
k_F = 5.6050e+08 1/m, E_F = 0.3689 eV
2 k_F/q_D = 0.0747
T_BG = 171.25 K, Theta_D = 2291.5 K
k T_BG = 14.757 meV
largest absorbed q/(2 k_F), full kinematics = 1.0204
Golden-rule integral against closed formula
T = 20 K: direct 0.4111 ohm, formula 0.4111 ohm
T = 50 K: direct 4.1553 ohm, formula 4.1505 ohm
T = 100 K: direct 11.4889 ohm, formula 11.4156 ohm
Displaced-disc resistivity / full Boltzmann resistivity
T/T_BG = 1.00000: 1.00126
T/T_BG = 0.25000: 1.09166
T/T_BG = 0.12500: 1.14331
T/T_BG = 0.06250: 1.05942
T/T_BG = 0.01250: 1.00253
T/T_BG = 0.00625: 1.00063
low-T power, full Boltzmann solution = 3.9949
low-T coefficient 4 pi^4/15 = 25.9758
J(z) z^4 at z = 400: 25.9735
low-T power: Dirac 3.9998, no overlap factor 4.0002
low-T power with screened coupling = 5.9965
high-T rate without / with overlap factor = 4.0000
asymptotes meet: T/T_BG = 0.1963, T = 33.61 K
local power 2.5: T/T_BG = 0.1853, T = 31.73 K
90% of linear law: T/T_BG = 0.6206, T = 106.28 K
same 90% fraction of Theta_D would be 1422.1 K
linear slope = 0.12853 ohm/K
Resistivity, ratio to linear law, local power
T = 5 K: 2.0904e-03 ohm, 0.0033, 3.975
T = 10 K: 3.2136e-02 ohm, 0.0250, 3.885
T = 20 K: 4.1111e-01 ohm, 0.1599, 3.318
T = 50 K: 4.1505e+00 ohm, 0.6458, 1.785
T = 100 K: 1.1416e+01 ohm, 0.8882, 1.230
T = 200 K: 2.4939e+01 ohm, 0.9701, 1.060
T = 300 K: 3.8041e+01 ohm, 0.9866, 1.027
Density dependence
n = 1e+12 cm^-2: T_BG = 54.15 K, 90% linear at 33.61 K
n = 1e+13 cm^-2: T_BG = 171.25 K, 90% linear at 106.28 K
n = 1e+14 cm^-2: T_BG = 541.54 K, 90% linear at 336.08 K
3D sphere, normal scattering: carriers per cell Z
Z = 0.002: 2k_F/q_D = 0.2000, T(power 3)/Theta_D = 0.0381, /min scale = 0.1906
Z = 0.02: 2k_F/q_D = 0.4309, T(power 3)/Theta_D = 0.0821, /min scale = 0.1906
Z = 0.25: 2k_F/q_D = 1.0000, T(power 3)/Theta_D = 0.1906, /min scale = 0.1906
Z = 1.0: 2k_F/q_D = 1.5874, T(power 3)/Theta_D = 0.1906, /min scale = 0.1906
3D low-T power at Z = 1: 5.0000
done: every assertion held
```
